# Fröhlich strengths of two-mode alloys from the inverse dielectric function: test program

```python
"""Two-mode polar alloy: Frohlich strengths from the inverse permittivity.

Result under test, for an undamped permittivity
    eps(w) = eps_inf * prod_j (L_j^2 - w^2)/(T_j^2 - w^2):
    1/eps(w) = 1/eps_inf - sum_i A_i L_i^2/(L_i^2 - w^2),
    |M_i(q)|^2 = e^2 L_i A_i / (2 eps0 V q^2),
    A_i > 0,  sum_i A_i = 1/eps_inf - 1/eps_static.
T_j, L_i: TO and LO energies (meV); s_j^2: TO oscillator strengths (meV^2)
in eps = eps_inf + sum_j s_j^2/(T_j^2 - w^2); A_i: dimensionless strengths.
Material inputs are rough typical values for In0.53Ga0.47As.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

e, hbar, eps0, kB = const.e, const.hbar, const.epsilon_0, const.k
meV = 1e-3 * e

TO = np.array([28.0, 31.7])
LO = np.array([28.9, 33.7])
eps_inf = 11.6
mass_ratio = 0.043
mass = mass_ratio * const.m_e
temperature = 300.0
electron_meV = 60.0
kane_per_eV = 1.3
damping_meV = 0.8
lattice_nm = 0.587


def residue_strengths(lo, to, einf):
    """Strengths A_i from the product formula."""
    x, t = lo**2, to**2
    return np.array([-np.prod(t - xi) / np.prod(np.delete(x, i) - xi)
                     / (xi * einf) for i, xi in enumerate(x)])


def oscillator_strengths(lo, to, einf):
    """TO oscillator strengths s_j^2 from the product form of eps."""
    x, t = lo**2, to**2
    return np.array([einf * np.prod(x - tj) / np.prod(np.delete(t, j) - tj)
                     for j, tj in enumerate(t)])


def longitudinal_modes(to, s2, einf, cross_coupling=True):
    """Diagonalize the longitudinal force matrix; return L, A, s_j e_ji."""
    s = np.sqrt(s2)
    field = np.outer(s, s) / einf
    if not cross_coupling:
        field = np.diag(np.diag(field))
    w2, vec = np.linalg.eigh(np.diag(to**2) + field)
    parts = s[:, None] * vec
    parts = parts * np.sign(parts.sum(axis=0))
    return np.sqrt(w2), parts.sum(axis=0)**2 / (einf**2 * w2), parts


A = residue_strengths(LO, TO, eps_inf)
s2 = oscillator_strengths(LO, TO, eps_inf)
step = s2 / TO**2
eps_static = eps_inf + step.sum()
total = 1 / eps_inf - 1 / eps_static


def eps_product(w):
    return eps_inf * ((LO[0]**2 - w**2) * (LO[1]**2 - w**2)
                      / ((TO[0]**2 - w**2) * (TO[1]**2 - w**2)))


# The sum form and the product form are the same function.
for w in (0.0, 15.0, 30.3, 32.5, 50.0):
    assert np.isclose(eps_inf + np.sum(s2 / (TO**2 - w**2)),
                      eps_product(w), rtol=1e-10)

# Residues by contour integration around each LO energy.
circle = 0.3 * np.exp(2j * np.pi * np.arange(64) / 64)
contour = np.array([np.mean(circle / eps_product(L + circle)) for L in LO])
assert np.allclose(contour.imag, 0, atol=1e-12)
assert np.allclose(2 * contour.real / LO, A, rtol=1e-9)

# Strengths from the eigenvectors of the longitudinal force matrix.
L_eig, A_eig, parts = longitudinal_modes(TO, s2, eps_inf)
assert np.allclose(L_eig, LO, rtol=1e-10)
assert np.allclose(A_eig, A, rtol=1e-9)
assert np.isclose(A.sum(), total, rtol=1e-10)

# Quantum one-phonon matrix elements in a number basis of the TO oscillators.
size = 16
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
unit, number = np.eye(size), np.diag(np.arange(size))
polar = (np.sqrt(s2[0] / (2 * TO[0])) * np.kron(lower + lower.T, unit)
         + np.sqrt(s2[1] / (2 * TO[1])) * np.kron(unit, lower + lower.T))
H = (TO[0] * np.kron(number, unit) + TO[1] * np.kron(unit, number)
     + polar @ polar / (2 * eps_inf))
levels, states = np.linalg.eigh(H)
element2 = (states[:, 0] @ polar @ states[:, 1:3])**2
assert np.allclose(levels[1:3] - levels[0], LO, rtol=1e-6)
assert np.allclose(element2, A * eps_inf**2 * LO / 2, rtol=1e-6)

# Positivity and sum rule for random interlaced spectra; a counterexample.
rng = np.random.default_rng(4)
for _ in range(200):
    ladder = 10 + np.cumsum(rng.uniform(1, 8, 4))
    t, l, einf = ladder[0::2], ladder[1::2], rng.uniform(2, 15)
    a = residue_strengths(l, t, einf)
    static = einf + np.sum(oscillator_strengths(l, t, einf) / t**2)
    assert np.all(a > 0) and np.isclose(a.sum(), 1/einf - 1/static, rtol=1e-8)
assert residue_strengths(np.array([30., 33.]), np.array([28., 29.]),
                         eps_inf).min() < 0


def loss_weights(gamma):
    """(2/pi) int Im(-1/eps)/w dw below and above the upper TO energy."""
    def integrand(w):
        eps = eps_inf + np.sum(s2 / (TO**2 - w**2 - 1j * gamma * w))
        return (2 / np.pi) * (-1 / eps).imag / w

    def pieces(points):
        return sum(quad(integrand, a, b, epsabs=1e-11, limit=300)[0]
                   for a, b in zip(points[:-1], points[1:]))
    near = [-0.3, -0.01, 0.0, 0.01, 0.3]
    below = pieces([0.0] + [LO[0] + d for d in near] + [TO[1]])
    above = pieces([TO[1]] + [LO[1] + d for d in near] + [60.0, np.inf])
    return np.array([below, above])


# Weak damping recovers each strength; any damping keeps the total.
assert np.allclose(loss_weights(1e-3), A, rtol=2e-3)
damped = loss_weights(damping_meV)
assert np.isclose(damped.sum(), total, rtol=1e-6)

# Shortcuts, and the role of the shared field.
sequential = np.array([1 / (eps_inf + step[1]) - 1 / eps_static,
                       1 / eps_inf - 1 / (eps_inf + step[1])])
isolated = (1 - TO**2 / LO**2) / eps_inf
assert np.isclose(sequential.sum(), total, rtol=1e-10)
assert abs(sequential[0] / A[0] - 1) > 0.5
assert abs(isolated.sum() / total - 1) > 0.01
L_off, A_off, _ = longitudinal_modes(TO, s2, eps_inf, cross_coupling=False)
assert parts[0, 0] * parts[1, 0] < 0 < parts[0, 1] * parts[1, 1]
assert A[1] / A[0] > 2 * A_off[1] / A_off[0]


def wavevector(energy, kane=0.0):
    """Wavevector (1/m) for energy in J and Kane parameter in 1/J."""
    return np.sqrt(2 * mass * energy * (1 + kane * energy)) / hbar


def occupation(L):
    return 1 / np.expm1(L * meV / (kB * temperature))


def rate(L, strength, sign):
    """Closed-form rate (1/s); sign -1 emission, +1 absorption."""
    E, Ef = electron_meV * meV, (electron_meV + sign * L) * meV
    k, kf = wavevector(E), wavevector(Ef)
    C = e**2 * L * meV * strength / (2 * eps0)
    N = occupation(L) + (1 if sign < 0 else 0)
    return (C * mass * N / (2 * np.pi * hbar**3 * k)
            * np.log((k + kf) / abs(k - kf)))


def rate_by_angle(L, strength, sign, kane=0.0):
    """Golden-rule rate summed over final directions, with Kane overlap."""
    E, Ef = electron_meV * meV, (electron_meV + sign * L) * meV
    k, kf = wavevector(E, kane), wavevector(Ef, kane)
    C = e**2 * L * meV * strength / (2 * eps0)
    N = occupation(L) + (1 if sign < 0 else 0)

    def integrand(c):
        amp = (np.sqrt((1 + kane * E) * (1 + kane * Ef))
               + kane * np.sqrt(E * Ef) * c)
        overlap = amp**2 / ((1 + 2 * kane * E) * (1 + 2 * kane * Ef))
        return overlap / (1 + (kf / k)**2 - 2 * (kf / k) * c)
    angular = quad(integrand, -1, 1, limit=200)[0] / k**2
    density = kf * mass * (1 + 2 * kane * Ef) / hbar**2
    return N * C * density * angular / (2 * np.pi * hbar)


emission = np.array([rate(L, a, -1) for L, a in zip(LO, A)])
absorption = np.array([rate(L, a, +1) for L, a in zip(LO, A)])
for i in range(2):
    assert np.isclose(emission[i], rate_by_angle(LO[i], A[i], -1), rtol=1e-7)
    assert np.isclose(absorption[i], rate_by_angle(LO[i], A[i], 1), rtol=1e-7)
W = emission.sum() + absorption.sum()
W_seq = sum(rate(L, a, g) for L, a in zip(LO, sequential) for g in (-1, 1))
W_one = sum(rate(LO[1], total, g) for g in (-1, 1))
W_kane = sum(rate_by_angle(L, a, g, kane_per_eV / e)
             for L, a in zip(LO, A) for g in (-1, 1))

# Polaron constants, checked against the second-order energy sum over q.
alpha = (e**2 / (4 * np.pi * eps0 * hbar)
         * np.sqrt(mass / (2 * LO * meV)) * A)
for i in range(2):
    q0 = np.sqrt(2 * mass * LO[i] * meV) / hbar
    C = e**2 * LO[i] * meV * A[i] / (2 * eps0)
    shift = (C * q0 / (2 * np.pi**2 * LO[i] * meV)
             * quad(lambda x: 1 / (1 + x**2), 0, np.inf)[0])
    assert np.isclose(shift, alpha[i] * LO[i] * meV, rtol=1e-8)
alpha_one = (e**2 / (4 * np.pi * eps0 * hbar)
             * np.sqrt(mass / (2 * LO[1] * meV)) * total)


def with_carriers(density_cm3):
    """Carriers as a zero-TO-energy oscillator (long waves, band-edge mass)."""
    plasma2 = density_cm3 * 1e6 * e**2 * hbar**2 / (eps0 * mass) / meV**2
    L, a, _ = longitudinal_modes(np.append(0.0, TO), np.append(plasma2, s2),
                                 eps_inf)
    assert np.isclose(a.sum(), 1 / eps_inf, rtol=1e-8)
    return L, a


L16, A16 = with_carriers(1e16)
L18, A18 = with_carriers(1e18)
n_cross = eps0 * eps_inf * mass * (LO[1] * meV / hbar)**2 / e**2 * 1e-6
Nc = 2 * (mass * kB * temperature / (2 * np.pi * hbar**2))**1.5 * 1e-6
k0 = wavevector(electron_meV * meV)
k_final = [wavevector((electron_meV + g * L) * meV) for L in LO for g in (-1, 1)]
q_min = min(abs(k0 - kf) for kf in k_final) * 1e-9
q_max = max(k0 + kf for kf in k_final) * 1e-9
q_light = np.sqrt(eps_static) * LO[1] * meV / (hbar * const.c) * 1e-9
q_debye = np.sqrt(1e22 * e**2 / (eps0 * eps_static * kB * temperature)) * 1e-9
A_shifted = residue_strengths(LO + np.array([0.1, 0.0]), TO, eps_inf)


def show(label, values, fmt, unit=""):
    text = ", ".join(format(v, fmt) for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


print("Pairs: InAs-like, GaAs-like; strengths A in units of 1e-3")
show("TO energies", TO, ".1f", "meV")
show("LO energies", LO, ".1f", "meV")
show("eps_inf", eps_inf, ".1f")
show("mass", mass_ratio, ".3f", "m0")
show("temperature", temperature, ".0f", "K")
show("electron energy", electron_meV, ".0f", "meV")
show("TO strengths s^2", s2, ".1f", "meV^2")
show("static steps s^2/T^2", step, ".3f")
show("eps_static", eps_static, ".3f")
show("A from residues", A * 1e3, ".3f", "1e-3")
show("A from eigenvectors", A_eig * 1e3, ".3f", "1e-3")
show("sum of A", A.sum() * 1e3, ".3f", "1e-3")
show("1/eps_inf - 1/eps_static", total * 1e3, ".3f", "1e-3")
show("share of sum", 100 * A / total, ".1f", "%")
show("ratio A(GaAs-like)/A(InAs-like)", A[1] / A[0], ".2f")
show("residues of 1/eps at LO", contour.real, ".4f", "meV")
show("lower LO: s_j e_j of the two oscillators", parts[:, 0], ".2f", "meV")
show("upper LO: s_j e_j of the two oscillators", parts[:, 1], ".2f", "meV")
show("no cross coupling: LO energies", L_off, ".2f", "meV")
show("no cross coupling: A", A_off * 1e3, ".3f", "1e-3")
show("sequential shortcut: A", sequential * 1e3, ".3f", "1e-3")
show("isolated-pair shortcut: A", isolated * 1e3, ".3f", "1e-3")
show("isolated-pair shortcut: sum", isolated.sum() * 1e3, ".3f", "1e-3")
show("polaron constants alpha", alpha, ".4f")
show("sum of alpha", alpha.sum(), ".4f")
show("alpha, one phonon at upper LO", alpha_one, ".4f")
show("polaron shift", -np.sum(alpha * LO), ".3f", "meV")
show("phonon occupations", occupation(LO), ".3f")
show("emission rates", emission * 1e-12, ".3f", "1/ps")
show("absorption rates", absorption * 1e-12, ".3f", "1/ps")
show("total rate", W * 1e-12, ".3f", "1/ps")
show("total rate, sequential shortcut", W_seq * 1e-12, ".3f", "1/ps")
show("total rate, one phonon at upper LO", W_one * 1e-12, ".3f", "1/ps")
print("Neglected effects (carriers: long waves, band-edge mass)")
show("Kane parameter", kane_per_eV, ".1f", "1/eV")
show("total rate, Kane band and overlap", W_kane * 1e-12, ".3f", "1/ps")
show("damping", damping_meV, ".1f", "meV")
show("damped loss weights split at upper TO", damped * 1e3, ".3f", "1e-3")
show("damped loss weights, sum", damped.sum() * 1e3, ".3f", "1e-3")
show("1e16 cm^-3: coupled energies", L16, ".2f", "meV")
show("1e16 cm^-3: A", A16 * 1e3, ".3f", "1e-3")
show("1e18 cm^-3: coupled energies", L18, ".2f", "meV")
show("1e18 cm^-3: A", A18 * 1e3, ".3f", "1e-3")
show("1/eps_inf (sum of A with carriers)", 1e3 / eps_inf, ".3f", "1e-3")
show("density with plasmon at upper LO", n_cross, ".2e", "cm^-3")
show("band density of states Nc", Nc, ".2e", "cm^-3")
show("collision broadening hbar*W", hbar * W / meV, ".2f", "meV")
show("phonon wavevectors, min and max", [q_min, q_max], ".4f", "1/nm")
show("light wavevector at upper LO", q_light, ".6f", "1/nm")
show("Debye wavevector at 1e16 cm^-3", q_debye, ".4f", "1/nm")
show("lattice constant", lattice_nm, ".3f", "nm")
show("zone boundary 2 pi/a", 2 * np.pi / lattice_nm, ".2f", "1/nm")
show("A if lower LO is 0.1 meV higher", A_shifted * 1e3, ".3f", "1e-3")
print("all good")
```

Printed output:

```
Pairs: InAs-like, GaAs-like; strengths A in units of 1e-3
TO energies: 28.0, 31.7 meV
LO energies: 28.9, 33.7 meV
eps_inf: 11.6
mass: 0.043 m0
temperature: 300 K
electron energy: 60 meV
TO strengths s^2: 945.8, 1165.5 meV^2
static steps s^2/T^2: 1.206, 1.160
eps_static: 13.966
A from residues: 2.985, 11.621 1e-3
A from eigenvectors: 2.985, 11.621 1e-3
sum of A: 14.606 1e-3
1/eps_inf - 1/eps_static: 14.606 1e-3
share of sum: 20.4, 79.6 %
ratio A(GaAs-like)/A(InAs-like): 3.89
residues of 1/eps at LO: 0.0431, 0.1958 meV
lower LO: s_j e_j of the two oscillators: 29.16, -10.85 meV
upper LO: s_j e_j of the two oscillators: 9.77, 32.37 meV
no cross coupling: LO energies: 29.42, 33.25 meV
no cross coupling: A: 8.121, 7.836 1e-3
sequential shortcut: A: 6.769, 7.836 1e-3
isolated-pair shortcut: A: 5.286, 9.929 1e-3
isolated-pair shortcut: sum: 15.214 1e-3
polaron constants alpha: 0.0134, 0.0484
sum of alpha: 0.0618
alpha, one phonon at upper LO: 0.0609
polaron shift: -2.020 meV
phonon occupations: 0.486, 0.373
emission rates: 1.104, 4.063 1/ps
absorption rates: 0.462, 1.523 1/ps
total rate: 7.151 1/ps
total rate, sequential shortcut: 7.317 1/ps
total rate, one phonon at upper LO: 7.020 1/ps
Neglected effects (carriers: long waves, band-edge mass)
Kane parameter: 1.3 1/eV
total rate, Kane band and overlap: 7.001 1/ps
damping: 0.8 meV
damped loss weights split at upper TO: 3.745, 10.861 1e-3
damped loss weights, sum: 14.606 1e-3
1e16 cm^-3: coupled energies: 4.78, 28.92, 33.76 meV
1e16 cm^-3: A: 70.950, 3.076, 12.180 1e-3
1e18 cm^-3: coupled energies: 27.36, 31.01, 55.00 meV
1e18 cm^-3: A: 1.613, 1.501, 83.093 1e-3
1/eps_inf (sum of A with carriers): 86.207 1e-3
density with plasmon at upper LO: 4.11e+17 cm^-3
band density of states Nc: 2.24e+17 cm^-3
collision broadening hbar*W: 4.71 meV
phonon wavevectors, min and max: 0.0565, 0.5854 1/nm
light wavevector at upper LO: 0.000638 1/nm
Debye wavevector at 1e16 cm^-3: 0.0224 1/nm
lattice constant: 0.587 nm
zone boundary 2 pi/a: 10.70 1/nm
A if lower LO is 0.1 meV higher: 3.249, 11.849 1e-3
all good
```
